# Eigenvalue accuracy near exceptional points of complex symmetric matrices: a numerical check

```python
# Complex symmetric H = H^T near a second-order exceptional point (EP2).
# Jordan chain (H0-lam0)x0=0, (H0-lam0)x1=x0, gauge x0^T x1=1, x1^T x1=0.
# Under test: x0^T x0=0; P=x0 x1^T+x1 x0^T; Nil=x0 x0^T;
# lam = lam0 +- sqrt(eps x0^T V x0) + eps x0^T V x1; kappa=|x|^2/|x^T x| ~ |Nil|/|gap|;
# crossover |s|(sqrt(1+eta/eta*)-1), s=gap/2, eta*=|s|^2/|Nil|; residual = symmetric
# backward error; rounding error ~ sqrt(u); c-Rayleigh quotient iteration (RQI)
# u -> -u^3, error 2s/(exp(4w)-1) with w tripling, ratio 1/3 at the EP.
# Model: 6-site chain, hopping -J, absorber -i*gamma on site 1. Energies in eV.
import numpy as np, scipy.linalg as sla, mpmath as mp
from scipy import constants as sc
mp.mp.dps = 50
n, J = 6, mp.mpf(1)
rng = np.random.default_rng(7)
dot = lambda a, b: (a.T*b)[0]
tonp = lambda M: np.array(M.tolist(), dtype=complex)
fa = lambda z: float(abs(z))
cs = lambda z: f"{float(mp.re(z)):+.6f}{float(mp.im(z)):+.6f}i"

def ham(g):
    H = mp.zeros(n)
    for j in range(n-1):
        H[j, j+1] = H[j+1, j] = -J
    H[0, 0] = -1j*g
    return H

def qpoly(y):
    q, d = [mp.mpf(1), y], [mp.mpf(0), mp.mpf(1)]
    for k in range(2, n+1):
        q.append(y*q[-1] + J**2*q[-2])
        d.append(q[-2] + y*d[-1] + J**2*d[-2])
    return q, d

def slope_sign(y):
    q, d = qpoly(y)
    return d[n]*q[n-1] - q[n]*d[n-1]

lo, hi = mp.mpf('0.2'), mp.mpf(1)
assert slope_sign(lo) < 0 < slope_sign(hi)
for _ in range(180):
    mid = (lo+hi)/2
    if slope_sign(mid) < 0: lo = mid
    else: hi = mid
yep = (lo+hi)/2
q, _ = qpoly(yep)
gam, lam0 = q[n]/q[n-1], -1j*yep
H0, I = ham(gam), mp.eye(n)
A = H0 - lam0*I

def upward(seed, rhs):
    x = mp.zeros(n, 1); x[n-1] = seed
    for j in range(n-1, 0, -1):
        nxt = x[j+1] if j < n-1 else 0
        x[j-1] = (-lam0*x[j] - J*nxt - rhs[j])/J
    return x

x0 = upward(1, mp.zeros(n, 1)); x1 = upward(0, x0)
assert mp.norm(A*x0) < 1e-40 and mp.norm(A*x1-x0) < 1e-40
b = dot(x0, x1)
assert abs(dot(x0, x0)) < 1e-40 and abs(b) > 0.1
x1 = x1 - dot(x1, x1)/(2*b)*x0
x0, x1 = x0/mp.sqrt(b), x1/mp.sqrt(b)
nN = mp.norm(x0)**2
hbar = sc.hbar/sc.e
print(f"N = {n} sites, J = {float(J):.1f} eV, gamma_EP = {float(gam):.10f} eV")
print(f"lam0 = -{float(yep):.10f}i eV, width = {float(2*yep):.6f} eV, lifetime = {hbar/float(2*yep)*1e15:.4f} fs")
print("x0 (eV^1/2) =", " ".join(cs(z) for z in x0[:3, 0]))
print("             ", " ".join(cs(z) for z in x0[3:, 0]))
print(f"|x0^T x0|/|x0|^2 = {fa(dot(x0,x0)/nN):.1e}, |Nil| = {float(nN):.6f} eV")

# projector and nilpotent part from contour integrals of the resolvent
Hn, l0 = tonp(H0), complex(lam0)
ev = np.linalg.eigvals(Hn); ev = ev[np.argsort(abs(ev-l0))]
rad = abs(ev[2]-l0)/2
zs = rad*np.exp(2j*np.pi*np.arange(128)/128)
res = [np.linalg.inv((l0+z)*np.eye(n)-Hn) for z in zs]
Pc = sum(z*R for z, R in zip(zs, res))/128
Nc = sum(z*z*R for z, R in zip(zs, res))/128
assert abs(np.trace(Pc)-2) < 1e-12
assert np.abs(Pc-tonp(x0*x1.T+x1*x0.T)).max() < 1e-12
assert np.abs(Nc-tonp(x0*x0.T)).max() < 1e-12
assert abs(np.linalg.norm(Nc, 2)-float(nN)) < 1e-12
nH = np.linalg.norm(Hn, 2)
print(f"|H0| = {nH:.6f} eV, |P| = {np.linalg.norm(Pc,2):.6f}, nearest other level at {2*rad:.6f} eV")

# closed-form 2x2 condition number
for _ in range(20):
    d, w = rng.normal(size=2) + 1j*rng.normal(size=2)
    vec = np.linalg.eig(np.array([[d, w], [w, -d]]))[1][:, 0]
    s2 = abs(d*d+w*w)
    assert abs(1/abs(vec@vec)/np.sqrt((abs(d)**2+abs(w)**2+s2)/(2*s2))-1) < 1e-10

def pair(M):
    E = sorted(mp.eig(M, left=False, right=False), key=lambda z: abs(z-lam0))
    return E[0], E[1]

# Puiseux expansion
Vn = rng.normal(size=(n, n)) + 1j*rng.normal(size=(n, n)); Vn = Vn+Vn.T
Vn = Vn/np.linalg.norm(Vn, 2)
V = mp.matrix(Vn.tolist())
m1sq, m2 = dot(x0, V*x0), dot(x0, V*x1)
xb = x0.H.T
Vw = xb*xb.T/nN
Vz = V - m1sq/nN*Vw
print(f"random V, |V|=1: mu1^2 = {cs(m1sq)} eV, mu2 = {cs(m2)}")
rh, rm, gz = [], [], []
for e in (mp.mpf('1e-8'), mp.mpf('1e-10')):
    p, m = pair(H0+e*V)
    rh.append(abs(((p-m)/2)**2 - e*m1sq)); rm.append(abs((p+m)/2-lam0-e*m2))
    print(f"eps={float(e):.0e} eV: half-gap {fa((p-m)/2):.6e} eV (formula {fa(mp.sqrt(e*m1sq)):.6e}), mean shift {fa((p+m)/2-lam0):.4e} eV")
    p, m = pair(H0+e*Vz); gz.append(abs(p-m))
sl = lambda v: float(mp.log10(v[0]/v[1])/2)
assert abs(sl(rh)-2) < 0.01 and abs(sl(rm)-2) < 0.01 and abs(sl(gz)-1) < 0.01
print(f"remainder exponents: half-gap^2 {sl(rh):.4f}, mean {sl(rm):.4f}")
print(f"x0^T V x0 = 0: gap exponent {sl(gz):.4f}, gap {float(gz[1]):.3e} eV at eps=1e-10 eV")
e = mp.mpf('1e-10'); p, m = pair(H0+e*Vw)
assert abs(abs(p-lam0)/mp.sqrt(e*nN)-1) < 1e-4 and abs(m1sq) < nN
print(f"worst V, eps=1e-10 eV: shift {fa(p-lam0):.6e} eV, sqrt(eps|Nil|) {fa(mp.sqrt(e*nN)):.6e} eV")
g3 = []
for e in (mp.mpf('1e-10'), mp.mpf('1e-12')):
    r2 = mp.sqrt(2)*1j
    E3 = mp.eig(mp.matrix([[r2, 1, 0], [1, e, 1], [0, 1, -r2]]), left=False, right=False)
    g3.append(max(abs(z) for z in E3))
assert abs(sl(g3)-1/3) < 0.01
print(f"EP3 comparison matrix: shift exponent {sl(g3):.4f}")

# approach to the EP along gamma
aW = -1j*x0[0]**2
print(f"x0^T W x0 for W=-i|1><1|: {cs(aW)} eV")
print("delta/eV  |gap|/eV   |x^Tx|/|x|^2  kappa  |Nil|/|gap|  cond X")
near = {}
for k in (2, 4, 6, 8):
    de = mp.mpf(10)**(-k); H = ham(gam+de)
    E, R = mp.eig(H)
    idx = sorted(range(n), key=lambda i: abs(E[i]-lam0))
    cols = [R[:, i]/mp.sqrt(dot(R[:, i], R[:, i])) for i in idx]
    lp, lm, x = E[idx[0]], E[idx[1]], cols[0]
    kap = mp.norm(x)**2
    eta = mp.mpf('1e-20')
    new = min(pair(H+eta*x.H.T*x.H/kap), key=lambda z: abs(z-lp))
    assert abs(abs(new-lp)/eta/kap-1) < 1e-8
    assert abs(kap*abs(lp-lm)/nN-1) < 5*mp.sqrt(de)
    assert abs(((lp-lm)/2)**2/(de*aW)-1) < 10*de
    X = np.hstack([tonp(c) for c in cols]); cond = np.linalg.cond(X)
    assert np.abs(X.T@X-np.eye(n)).max() < 1e-9 and cond > kap
    assert abs(cond/np.linalg.norm(X, 2)**2-1) < 1e-8
    if k == 8: assert abs(cond/(2*kap)-1) < 1e-2
    near[k] = (H, lp, lm, cols)
    print(f"{float(de):.0e}  {fa(lp-lm):.5e}  {float(1/kap):.5e}  {float(kap):.2f}  {float(nN/abs(lp-lm)):.2f}  {cond:.2f}")

# crossover from linear to square-root error
H, lp, lm, cols = near[8]
s = (lp-lm)/2; ph = s**2/abs(s**2); es = abs(s)**2/nN
print(f"delta=1e-8 eV: |s| = {fa(s):.5e} eV, eta* = {float(es):.5e} eV")
print("eta/eV  error/eV  formula  linear kappa*eta  sqrt(eta|Nil|)")
for k in (12, 10, 8, 6):
    eta = mp.mpf(10)**(-k)
    err = min(abs(z-lp) for z in pair(H+eta*ph*Vw))
    f = abs(s)*(mp.sqrt(1+eta/es)-1)
    assert abs(err/f-1) < 1e-2
    print(f"{float(eta):.0e}  {float(err):.4e}  {float(f):.4e}  {fa(eta*nN/(2*s)):.4e}  {fa(mp.sqrt(eta*nN)):.4e}")
p, m = pair(H-es*ph*Vw)
assert abs(p-m) < 1e-2*abs(lp-lm)
print(f"opposite E of size eta*: gap falls to {fa(p-m):.3e} eV")

# residual as symmetric backward error; Rayleigh quotients at the EP
y = rng.normal(size=n)+1j*rng.normal(size=n); y /= np.linalg.norm(y)
th = y@Hn@y/(y@y); r = Hn@y-th*y
Eb = -(np.outer(r, y.conj())+np.outer(y.conj(), r))
assert min(abs(np.linalg.eigvals(Hn+Eb)-th)) < 1e-11
assert abs(np.linalg.norm(Eb, 2)/np.linalg.norm(r)-1) < 1e-12
t = mp.mpf('1e-5'); y = x0+t*x1
thH = (y.H*H0*y)[0]/mp.norm(y)**2; thC = dot(y, H0*y)/dot(y, y)
rH = mp.norm(H0*y-thH*y)/mp.norm(y); rC = mp.norm(H0*y-thC*y)/mp.norm(y)
perp = x1-(x0.H*x1)[0]/nN*x0
assert abs((thH-lam0)/t-1) < 1e-3 and abs((thC-lam0)/t-0.5) < 1e-30
assert abs(rH/(t**2*mp.norm(perp)/mp.norm(x0))-1) < 1e-3
assert abs(thH-lam0) < 1.001*mp.sqrt(rH*nN)
print(f"t=1e-5 eV Hermitian quotient: error {fa(thH-lam0):.4e} eV, residual {float(rH):.4e} eV, sqrt(r|Nil|) {fa(mp.sqrt(rH*nN)):.4e} eV")
print(f"t=1e-5 eV c-quotient: error {fa(thC-lam0):.4e} eV, residual {float(rC):.4e} eV")

# LAPACK on randomly rotated copies, double and single precision
def secular(z):
    a, c = mp.mpf(1), z
    for _ in range(n-2): a, c = c, z*c-J**2*a
    return (z+1j*gam)*c-J**2*a
others = []
for z in ev[2:]:
    z = mp.mpc(z)
    for _ in range(6): z = z-secular(z)/mp.diff(secular, z)
    others.append(complex(z))
med = {}
for name, typ, u in (("double", np.complex128, 2.0**-53), ("single", np.complex64, 2.0**-24)):
    ep, em, eo, er = [], [], [], []
    for _ in range(200):
        Q = np.linalg.qr(rng.normal(size=(n, n)))[0]
        B = Q@Hn@Q.T; B = (B+B.T)/2
        w, U = sla.eig(B.astype(typ)); w = w.astype(complex); U = U.astype(complex)
        o = np.argsort(abs(w-l0))
        ep.append(abs(w[o[0]]-l0)); em.append(abs(w[o[:2]].mean()-l0))
        eo.append(max(min(abs(w-z)) for z in others))
        er.append(np.linalg.norm(B@U[:, o[0]]-w[o[0]]*U[:, o[0]]))
    est = np.sqrt(u*nH*float(nN)); med[name] = np.median(ep)
    assert est/10 < med[name] < 10*est
    assert max(np.median(em), np.median(eo), np.median(er)) < 100*u*nH
    print(f"{name}: u={u:.2e}, sqrt(u|H||Nil|) = {est:.2e} eV, median EP error {med[name]:.2e} eV")
    print(f"   medians: pair mean {np.median(em):.1e} eV, others {np.median(eo):.1e} eV, residual {np.median(er):.1e} eV")
ratio = med["single"]/med["double"]
assert 0.25 < ratio/2**14.5 < 4
print(f"single/double error ratio {ratio:.2e}; sqrt law {2**14.5:.2e}; linear law {2.0**29:.2e}")

# c-Rayleigh quotient iteration
def rqi(H, y, target):
    errs = []
    for _ in range(40):
        th = dot(y, H*y)/dot(y, y); errs.append(th-target)
        if abs(errs[-1]) < 1e-12: break
        y = mp.lu_solve(H-th*I, y); y = y/mp.norm(y)
    return errs
H, lp, lm, cols = near[2]
u0 = mp.mpc('0.3', '0.2'); y = cols[0]+u0*cols[1]
y = mp.lu_solve(H-dot(y, H*y)/dot(y, y)*I, y)
assert abs(dot(cols[1], y)/dot(cols[0], y)+u0**3) < 1e-35
t0 = mp.mpf('0.1')
print(f"c-RQI, start x0+t0 x1, |t0| = {float(t0):.1f} eV, steps to error < 1e-12 eV:")
for k in (4, 6, 8):
    H, lp, lm, cols = near[k]; s = (lp-lm)/2
    errs = rqi(H, x0+t0*s/abs(s)*x1, lp); w0 = mp.atanh(abs(s)/t0)
    assert abs(errs[-1]) < 1e-12
    for i, er in enumerate(errs[:-1]):
        assert abs(er*(mp.exp(4*w0*3**i)-1)/(2*s)-1) < 500*10.0**(-k)
    print(f"   delta=1e-{k} eV: {len(errs)-1} steps, log3(t0/|s|) = {float(mp.log(t0/abs(s), 3)):.2f}")
start = x0+t0*x1+mp.mpf('0.01')*mp.ones(n, 1)
errs = rqi(H0, start, lam0); rat = errs[15]/errs[14]
assert abs(errs[-1]) < 1e-12 and abs(rat-mp.mpf(1)/3) < 1e-6
print(f"   at the EP (generic start): {len(errs)-1} steps, error ratio {float(mp.re(rat)):.8f}")
y, de = tonp(start)[:, 0], []
for _ in range(45):
    th = y@Hn@y/(y@y); de.append(abs(th-l0))
    try: y = np.linalg.solve(Hn-th*np.eye(n), y)
    except np.linalg.LinAlgError: break
    y /= np.linalg.norm(y)
floor = np.median(de[-15:])
assert 1e-10 < floor < 1e-6
print(f"   double-precision c-RQI at the EP stalls at {floor:.1e} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
N = 6 sites, J = 1.0 eV, gamma_EP = 1.3920288056 eV
lam0 = -0.5113140404i eV, width = 1.022628 eV, lifetime = 0.6436 fs
x0 (eV^1/2) = -0.485269+0.485269i +0.427384+0.427384i +0.266742-0.266742i
              -0.290995-0.290995i -0.117952+0.117952i +0.230684+0.230684i
|x0^T x0|/|x0|^2 = 2.2e-51, |Nil| = 1.282199 eV
|H0| = 2.103591 eV, |P| = 1.459015, nearest other level at 1.157575 eV
random V, |V|=1: mu1^2 = +0.444933+0.242626i eV, mu2 = -0.288740+0.134780i
eps=1e-08 eV: half-gap 7.118897e-05 eV (formula 7.118897e-05), mean shift 3.1865e-09 eV
eps=1e-10 eV: half-gap 7.118897e-06 eV (formula 7.118897e-06), mean shift 3.1865e-11 eV
remainder exponents: half-gap^2 2.0000, mean 2.0000
x0^T V x0 = 0: gap exponent 1.0000, gap 6.702e-11 eV at eps=1e-10 eV
worst V, eps=1e-10 eV: shift 1.132342e-05 eV, sqrt(eps|Nil|) 1.132342e-05 eV
EP3 comparison matrix: shift exponent 0.3333
x0^T W x0 for W=-i|1><1|: -0.470972+0.000000i eV
delta/eV  |gap|/eV   |x^Tx|/|x|^2  kappa  |Nil|/|gap|  cond X
1e-02  1.37822e-01  1.08559e-01  9.21  9.30  19.26
1e-04  1.37260e-02  1.07258e-02  93.23  93.41  187.36
1e-06  1.37255e-03  1.07068e-03  933.98  934.17  1868.86
1e-08  1.37255e-04  1.07049e-04  9341.55  9341.75  18684.00
delta=1e-8 eV: |s| = 6.86274e-05 eV, eta* = 3.67316e-09 eV
eta/eV  error/eV  formula  linear kappa*eta  sqrt(eta|Nil|)
1e-12  9.3409e-09  9.3411e-09  9.3417e-09  1.1323e-06
1e-10  9.2788e-07  9.2790e-07  9.3417e-07  1.1323e-05
1e-08  6.3778e-05  6.3780e-05  9.3417e-05  1.1323e-04
1e-06  1.0656e-03  1.0658e-03  9.3417e-03  1.1323e-03
opposite E of size eta*: gap falls to 1.178e-08 eV
t=1e-5 eV Hermitian quotient: error 1.0000e-05 eV, residual 9.7787e-11 eV, sqrt(r|Nil|) 1.1197e-05 eV
t=1e-5 eV c-quotient: error 5.0000e-06 eV, residual 5.0000e-06 eV
double: u=1.11e-16, sqrt(u|H||Nil|) = 1.73e-08 eV, median EP error 1.67e-08 eV
   medians: pair mean 4.1e-16 eV, others 2.7e-15 eV, residual 1.4e-15 eV
single: u=5.96e-08, sqrt(u|H||Nil|) = 4.01e-04 eV, median EP error 3.48e-04 eV
   medians: pair mean 1.9e-07 eV, others 1.1e-06 eV, residual 6.8e-07 eV
single/double error ratio 2.08e+04; sqrt law 2.32e+04; linear law 5.37e+08
c-RQI, start x0+t0 x1, |t0| = 0.1 eV, steps to error < 1e-12 eV:
   delta=1e-4 eV: 5 steps, log3(t0/|s|) = 2.44
   delta=1e-6 eV: 7 steps, log3(t0/|s|) = 4.53
   delta=1e-8 eV: 9 steps, log3(t0/|s|) = 6.63
   at the EP (generic start): 23 steps, error ratio 0.33333333
   double-precision c-RQI at the EP stalls at 1.6e-08 eV
ALL CHECKS PASSED
```
